# Margin notes on the Cox–Voinov and Tanner laws

**The statements annotated.** A thin drop of volume $V$, viscosity $\eta$ and surface tension $\gamma$ spreads on a flat solid. Its edge radius is $R(t)$, $U=\dot R$, and $\mathrm{Ca}=\eta U/\gamma$. Angles are in radians. The spherical-cap angle is $\theta=(4/\pi)\,V/R^3$, the microscopic angle is $\theta_m$, and $l$ is a microscopic length held fixed. Then

$$\theta^3=\theta_m^3+9\,\mathrm{Ca}\,\Lambda,\qquad \Lambda=\ln\frac{L}{l},$$

and for $\theta_m=0$ and constant $\Lambda$

$$R^{10}=R_0^{10}+\frac{10\,\gamma t}{9\,\eta\Lambda}\left(\frac{4}{\pi}V\right)^3 .$$

The premises are small slopes, no inertia, no evaporation, and $\Lambda\gg1$. Gravity is absent until note 7.

**The model.** The setting is a hexadecane drop on clean oxidized silicon, represented by a model liquid with assumed $\eta=$ 0.003 Pa s, $\gamma=$ 0.03 N/m, density $\rho=$ 800 kg/m³ and $l=$ 1 nm. Complete wetting, $\theta_m=0$, is also assumed, except where note 6 varies it. The drop has $V=$ 0.001 mm³ and $R_0=$ 0.2 mm, so it starts at $\theta_0=$ 0.159.

## 1. "$h'''=-3\,\mathrm{Ca}/h^2$": where the sign comes from

Let $x$ run from the contact line into the liquid. With no slip at the solid and no stress at the free surface, the mean velocity along $x$ is $-h^2p'/(3\eta)$. The pressure is $p=p_0-\gamma h''$. An advancing line moves towards $-x$, and no liquid crosses it, so the mean velocity is $-U$. Hence $\gamma h^2h'''/(3\eta)=-U$, which is the stated equation.

## 2. "The slope varies slowly": how slowly?

Put $s=\ln(x/l)$, $\varphi=h'$ and try $\varphi^3=\theta_m^3+9\,\mathrm{Ca}\,s$. With $\delta=3\,\mathrm{Ca}/\varphi^3$,

$$\varphi_s=\delta\varphi,\qquad \varphi_{ss}=-2\delta^2\varphi,\qquad h'''=\frac{\varphi_{ss}-\varphi_s}{x^2}=-\frac{\delta\varphi(1+2\delta)}{x^2}.$$

Repeated integration by parts gives, for $x\gg l$,

$$h=x(\varphi-\varphi_s+\varphi_{ss}-\dots)=x\varphi(1-\delta-2\delta^2+\dots).$$

Therefore

$$h^2h'''=-3\,\mathrm{Ca}\,(1-7\delta^2+\dots).$$

The first-order errors cancel. For $\theta_m=0$, $\delta=1/(3s)$, so the residual falls as $1/s^2$.

## 3. "$L$ is of the order of the drop size": which $L$?

The cap $h_0=\tfrac12\theta R(1-\varrho^2)$, with $\varrho=r/R$, keeps its form while spreading. Volume conservation then gives the mean radial velocity $\varrho U$. The first viscous correction $h_1$ obeys

$$\frac{\partial}{\partial r}\nabla^2h_1=\frac{3\,\mathrm{Ca}\,\varrho}{h_0^2}.$$

Regularity at the centre, $h_1(R)=0$ and unchanged volume select

$$\frac{\partial h_1}{\partial r}=\frac{3\,\mathrm{Ca}}{\theta^2\varrho}\left[-\ln(1-\varrho^2)-2\varrho^2\right].$$

At a distance $x\ll R$ from the edge, the inward slope is

$$\varphi=\theta+\frac{3\,\mathrm{Ca}}{\theta^2}\left[\ln\frac{2x}{R}+2\right].$$

Cubing to first order in $\mathrm{Ca}$ and equating to note 2 for $l\ll x\ll R$ removes $x$:

$$\boxed{\theta^3=\theta_m^3+9\,\mathrm{Ca}\ln\frac{R}{2e^2l}}$$

Thus $L=R/(2e^2)$. The expansion parameter satisfies $\mathrm{Ca}/\theta^3\le1/(9\Lambda)$. Initially the model has $\Lambda_0=$ 9.51 and $U_0=$ 0.471 mm/s.

## 4. "By dimensional analysis": why a tenth power?

Dimensions alone give, without gravity,

$$\frac{R}{V^{1/3}}=F\!\left(\frac{\gamma t}{\eta V^{1/3}},\frac{l}{V^{1/3}},\frac{R_0}{V^{1/3}},\theta_m\right),$$

which fixes no exponent. The thin-film equation supplies the missing step. Setting $h=Vg$ in

$$\partial_th=-\frac{\gamma}{3\eta}\nabla\!\cdot(h^3\nabla\nabla^2h)$$

leaves $\gamma V^3/\eta$ as its sole coefficient, with $\int g\,dA=1$. For $\theta_m=0$ and fixed $l$, the edge law has the same scaling. Once $R_0$ is forgotten, $R$ depends on $l$ and on $\gamma V^3t/\eta$, a length to the tenth power:

$$R^{10}=\frac{\gamma V^3t}{\eta}\,f(R/l).$$

The function $f$ follows by keeping $\Lambda(R)=\ln[R/(2e^2l)]$ inside the integral of $R^9\Lambda\,dR$:

$$R^{10}\!\left(\Lambda-\tfrac1{10}\right)-R_0^{10}\!\left(\Lambda_0-\tfrac1{10}\right)=\frac{10\gamma t}{9\eta}\left(\frac{4}{\pi}V\right)^3 .$$

When the $R_0$ term is dropped, differentiation gives

$$n=\frac{d\ln R}{d\ln t}=\frac1{10}-\frac1{100\Lambda},\qquad \frac{\partial\ln R}{\partial\ln l}=\frac1{10\Lambda}.$$

The exponent is $n$ for $\gamma/\eta$ and $3n$ for $V$. Large $R/l$ restores $n=1/10$. Towards small $R/l$ the expansion loses its small parameter; taking $\Lambda=1$ as the marker puts this crossover at $R=2e^3l$.

At $t=$ 10 s the model has $R=$ 0.3439 mm, against 0.3455 mm with $\Lambda$ frozen at $\Lambda_0$. The angle is then 0.0313, and the late-time exponent evaluated at this radius is $n=$ 0.09901.

## 5. "After a transient": how long?

With $\Lambda=\Lambda_0$ constant,

$$R=R_0\left(1+\frac t{t_0}\right)^{1/10},\qquad t_0=\frac{9\eta\Lambda_0R_0}{10\gamma\theta_0^3}.$$

- For $t\ll t_0$: $R=R_0[1+t/(10t_0)+\dots]$.
- For $t\gg t_0$: $R=R_0(t/t_0)^{1/10}[1+t_0/(10t)+\dots]$.

The crossover is at $t_0=$ 0.0425 s.

## 6. "Set $\theta_m=0$": when is that allowed?

The angle law has two limits:

$$\theta=\theta_m+\frac{3\,\mathrm{Ca}\Lambda}{\theta_m^2}-\dots\quad(9\,\mathrm{Ca}\Lambda\ll\theta_m^3),$$

$$\theta=(9\,\mathrm{Ca}\Lambda)^{1/3}\left[1+\frac{\theta_m^3}{27\,\mathrm{Ca}\Lambda}+\dots\right]\quad(9\,\mathrm{Ca}\Lambda\gg\theta_m^3).$$

They exchange roles at $\mathrm{Ca}_*=\theta_m^3/(9\Lambda)$.

For the drop, let $R_e=[(4/\pi)\,V/\theta_m]^{1/3}$, $y=R/R_e$ and $T=9\eta\Lambda R_e/(\gamma\theta_m^3)$, with $\Lambda$ taken at $R_e$. Then

$$T\dot y=y^{-9}-1.$$

Starting from negligible radius, small $y$ gives $y^{10}/10+y^{19}/19+\dots=t/T$. With $y_T=(10t/T)^{1/10}$ this means

$$y=y_T\left(1-\frac{y_T^9}{19}+\dots\right).$$

Near equilibrium, $1-y$ decays as $e^{-9t/T}$. Tanner's curve reaches $R_e$ at $t=T/10$, which marks the crossover.

For a variant with assumed $\theta_m=$ 0.02, $R_e=$ 0.399 mm, $T/10=$ 45.8 s, and the relaxation time $T/9$ is 50.9 s.

## 7. "Smaller than the capillary length": by what factor?

Let $\ell=\sqrt{\gamma/(\rho g)}$, $g=$ 9.8 m/s² and $b=R/\ell$. The static thin profile satisfies $\nabla^2h-h/\ell^2=\text{const}$, so $h\propto I_0(b)-I_0(r/\ell)$, where $I_k$ are modified Bessel functions. Fixing $V$ gives

$$\theta=\frac{V}{\pi R^2\ell}\,\frac{I_1(b)}{I_2(b)}.$$

- Small $b$: $\theta=\dfrac{4}{\pi}\dfrac{V}{R^3}\left(1+\dfrac{b^2}{24}+\dots\right)$. At fixed $\Lambda$ and $\theta_m=0$, the speed gains the factor $1+b^2/8$.
- Large $b$: $\theta=\dfrac{V}{\pi R^2\ell}\left(1+\dfrac3{2b}+\dots\right)$.

The leading forms meet at $\ell=R/4$. At $t=$ 10 s, the small-$b$ correction to the model's angle is 0.13 percent.

## 8. The crossovers together

| Parameter | Crossover | Model value |
|---|---|---|
| time | $t=t_0$ | 0.0425 s |
| microscopic length | $R=2e^3l$ | 40.2 nm |
| speed, variant of note 6 | $U=\gamma\,\mathrm{Ca}_*/\eta$ at $R_e$ | 0.871 µm/s |
| radius, variant of note 6 | $R=R_e$ | 0.399 mm |
| gravity | $\ell=R/4$ | 7.82 mm |